# Orbital-Specific Virtuals, Union Pair Domains, and Compactness Against PAOs and PNOs: a numerical check

```python
"""
Result under test: orbital-specific virtuals (OSVs), the eigenvectors of the
diagonal pair amplitudes T[i,i], also control the off-diagonal amplitudes:
  ||(1-P_i) T[i,j]||^2 <= tmax_j * (sum of discarded t_i),
which goes to zero as the OSV sets become complete. At practical thresholds
the bound can exceed all of ||T[i,j]||^2, so the accuracy of union domains is
judged by their computed energies. Pair natural orbitals (PNOs)
keep the most pair-density weight at fixed dimension, and discarded weight
bounds the local MP2 error. OSV, PNO and projected-atomic-orbital (PAO)
domains are compared at equal local MP2 accuracy.

Symbols: i,j localized occupied orbitals; a,b canonical virtual orbitals;
K[i,j,a,b] = (ia|jb); T[i,j,a,b] amplitudes; f_occ occupied Fock matrix;
e_vir virtual energies; P projector on a pair domain. Hartree atomic units.
"""
import numpy as np
from pyscf import gto, scf, mp, cc, ao2mo
from scipy.constants import physical_constants

CC_LENGTH, CH_LENGTH = 1.53, 1.09      # angstrom, chosen model geometry
OVERLAP_CUT = 1e-4                     # smallest overlap eigenvalue kept


def propane_geometry():
    half = 0.5 * np.arccos(-1.0 / 3.0)
    chain = [CC_LENGTH * np.array([k * np.sin(half),
                                   (-1) ** k * np.cos(half) / 2, 0.0])
             for k in range(-1, 4)]
    carbons = [("C", chain[k]) for k in (1, 2, 3)]
    hydrogens = []
    for k in (1, 2, 3):
        left = (chain[k - 1] - chain[k]) / CC_LENGTH
        right = (chain[k + 1] - chain[k]) / CC_LENGTH
        normal = np.cross(left, right)
        directions = [-(left + right) / 2 + s * np.sqrt(3) / 2 * normal
                      for s in (1, -1)]
        if k == 1:
            directions.append(left)
        if k == 3:
            directions.append(right)
        hydrogens += [("H", chain[k] + CH_LENGTH * d) for d in directions]
    return carbons + hydrogens


def boys_rotation(dipole, n_starts=4):
    """Maximize the sum of squared orbital centroids by pair rotations.

    Each pair rotation is the global optimum for that pair; the best of
    several random orthogonal starts is returned.
    """
    rng = np.random.default_rng(7)
    n = dipole.shape[1]
    best_value, best_U = -np.inf, None
    for _ in range(n_starts):
        U = np.linalg.qr(rng.normal(size=(n, n)))[0]
        r = np.array([U.T @ x @ U for x in dipole])
        for _sweep in range(200):
            largest = 0.0
            for i in range(n):
                for j in range(i + 1, n):
                    d = r[:, i, i] - r[:, j, j]
                    o = r[:, i, j]
                    angle = 0.25 * np.arctan2(4 * (d @ o),
                                              d @ d - 4 * (o @ o))
                    largest = max(largest, abs(angle))
                    c, s = np.cos(angle), np.sin(angle)
                    G = np.array([[c, -s], [s, c]])
                    U[:, [i, j]] = U[:, [i, j]] @ G
                    r[:, :, [i, j]] = r[:, :, [i, j]] @ G
                    r[:, [i, j], :] = G.T @ r[:, [i, j], :]
            if largest < 1e-8:
                break
        value = np.sum(np.einsum("xii->xi", r) ** 2)
        if value > best_value:
            best_value, best_U = value, U.copy()
    return best_U


# ---------- reference calculation and localized integrals ----------
atoms = propane_geometry()
positions = np.array([p for _, p in atoms])
mol = gto.M(atom=[(s, tuple(p)) for s, p in atoms], basis="6-31g*",
            unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
n_core, n_all_occ = 3, mol.nelectron // 2
c_can = mf.mo_coeff[:, n_core:n_all_occ]
c_vir = mf.mo_coeff[:, n_all_occ:]
e_can = mf.mo_energy[n_core:n_all_occ]
e_vir = mf.mo_energy[n_all_occ:]
n_occ, n_vir = c_can.shape[1], c_vir.shape[1]
overlap = mol.intor("int1e_ovlp")
dipole_can = np.array([c_can.T @ x @ c_can for x in mol.intor("int1e_r")])
c_loc = c_can @ boys_rotation(dipole_can)
rotation = c_can.T @ overlap @ c_loc
assert np.allclose(rotation.T @ rotation, np.eye(n_occ), atol=1e-8)
f_occ = rotation.T @ np.diag(e_can) @ rotation
K = ao2mo.general(mf._eri, (c_loc, c_vir, c_loc, c_vir), compact=False)
K = np.ascontiguousarray(
    K.reshape(n_occ, n_vir, n_occ, n_vir).transpose(0, 2, 1, 3))
pairs = [(i, j) for i in range(n_occ) for j in range(i, n_occ)]
vir_sum = e_vir[:, None] + e_vir[None, :]


def tilde(T):
    return 2 * T - np.swapaxes(T, -1, -2)


def apply_L(T):
    coupled = np.tensordot(f_occ, T, axes=(1, 0))
    return T * vir_sum - coupled - coupled.transpose(1, 0, 3, 2)


def hylleraas(T):
    return np.vdot(tilde(T), 2 * K + apply_L(T))


def local_mp2(domains, n_iter):
    """Minimize the Hylleraas functional with T[i,j] confined to domains."""
    work = []
    for (i, j) in pairs:
        V = domains[i, j]
        e, X = np.linalg.eigh(V.T @ (e_vir[:, None] * V))
        work.append((i, j, V @ X,
                     e[:, None] + e[None, :] - f_occ[i, i] - f_occ[j, j]))
    T = np.zeros_like(K)
    for _ in range(n_iter):
        R = K + apply_L(T)
        for i, j, W, gap in work:
            step = -W @ ((W.T @ R[i, j] @ W) / gap) @ W.T
            T[i, j] += step
            if i != j:
                T[j, i] += step.T
    return hylleraas(T), T


def clamp(T, domains):
    out = np.zeros_like(T)
    for (i, j) in pairs:
        V = domains[i, j]
        out[i, j] = V @ (V.T @ T[i, j] @ V) @ V.T
        if i != j:
            out[j, i] = V @ (V.T @ T[j, i] @ V) @ V.T
    return out


def pair_density(t):
    return tilde(t) @ t.T + tilde(t).T @ t


def span(vectors):
    U, s, _ = np.linalg.svd(vectors, full_matrices=False)
    return U[:, s ** 2 > OVERLAP_CUT]


# ---------- localized full-space MP2 against canonical MP2 ----------
e_canonical = mp.MP2(mf, frozen=n_core).kernel()[0]
full_domains = {p: np.eye(n_vir) for p in pairs}
e_full, T_full = local_mp2(full_domains, 40)
assert abs(e_full - e_canonical) < 1e-6

# ---------- OSVs and PNOs from semicanonical amplitudes ----------
f_diag = np.diag(f_occ)
T0 = -K / (vir_sum[None, None] - f_diag[:, None, None, None]
           - f_diag[None, :, None, None])
gram = -T0.transpose(0, 2, 1, 3).reshape(n_occ * n_vir, n_occ * n_vir)
gram_min = np.linalg.eigvalsh(gram)[0]
assert gram_min > -1e-10
osv_t, osv_Q = [], []
for i in range(n_occ):
    t, Q = np.linalg.eigh(-T0[i, i])
    osv_t.append(t[::-1])
    osv_Q.append(Q[:, ::-1])
pno_n, pno_V = {}, {}
for p in pairs:
    n, V = np.linalg.eigh(pair_density(T0[p]))
    pno_n[p], pno_V[p] = np.maximum(n[::-1], 0), V[:, ::-1]

# every truncation of every OSV set, for every partner orbital
worst_ratio = 0.0
for i in range(n_occ):
    tail_t = np.cumsum(osv_t[i][::-1])[::-1]
    for j in range(n_occ):
        rows = np.sum((osv_Q[i].T @ T0[i, j]) ** 2, axis=1)
        tail = np.cumsum(rows[::-1])[::-1]
        bound = osv_t[j][0] * tail_t
        assert np.all(tail <= bound + 1e-12)
        good = tail_t > 1e-6
        worst_ratio = max(worst_ratio, np.max(tail[good] / bound[good]))


def osv_sets(threshold):
    return [osv_Q[i][:, :max(1, int(np.sum(osv_t[i] > threshold)))]
            for i in range(n_occ)]


def osv_domains(threshold):
    sets = osv_sets(threshold)
    return {(i, j): sets[i] if i == j else span(np.hstack([sets[i], sets[j]]))
            for (i, j) in pairs}


def pno_domains(threshold):
    # sqrt(n/2) equals the OSV amplitude |t| for a diagonal pair
    return {p: pno_V[p][:, :max(1, int(np.sum(np.sqrt(pno_n[p] / 2)
                                              > threshold)))] for p in pairs}


# ---------- PAO domains from atoms ----------
s_val, s_vec = np.linalg.eigh(overlap)
lowdin = (s_vec * np.sqrt(s_val)) @ s_vec.T @ c_loc
slices = mol.aoslice_by_atom()[:, 2:4]
population = np.array([2 * np.sum(lowdin[a:b] ** 2, axis=0)
                       for a, b in slices])
bond_atoms = [set(np.where(population[:, i] > 0.3)[0].tolist())
              for i in range(n_occ)]
assert all(len(s) == 2 for s in bond_atoms), np.round(population, 2)
distance = np.linalg.norm(positions[:, None] - positions[None], axis=2)
chemical_bonds = [(a, b) for a in range(len(atoms))
                  for b in range(a + 1, len(atoms)) if distance[a, b] < 1.7]
assert sorted(tuple(sorted(s)) for s in bond_atoms) == chemical_bonds
extended_atoms = [set(np.where(np.min(distance[sorted(s)], axis=0) < 1.7)[0]
                      .tolist()) for s in bond_atoms]
pao = c_vir.T @ overlap                # PAO coefficients in virtual basis
assert span(pao).shape[1] == n_vir     # all PAOs span the virtual space


def pao_domains(atom_sets):
    domains = {}
    for (i, j) in pairs:
        columns = np.concatenate([np.arange(*slices[a])
                                  for a in sorted(atom_sets[i] | atom_sets[j])])
        domains[i, j] = span(pao[:, columns])
    return domains


def match(builder, target):
    """Loosest threshold whose energy is at least as low as the target."""
    low, high = -7.0, -1.5
    for _ in range(9):
        middle = (low + high) / 2
        if local_mp2(builder(10 ** middle), 7)[0] <= target:
            low = middle
        else:
            high = middle
    return 10 ** low


# ---------- CCSD amplitudes in the localized basis ----------
ccsd = cc.CCSD(mf, frozen=n_core)
ccsd.incore_complete = True
ccsd.conv_tol = 1e-7
ccsd.kernel()
assert ccsd.converged
tau = ccsd.t2 + np.einsum("ia,jb->ijab", ccsd.t1, ccsd.t1)
tau = np.einsum("ijab,ik,jl->klab", tau, rotation, rotation, optimize=True)
e_ccsd = ccsd.e_corr
assert abs(np.vdot(tilde(K), tau) - e_ccsd) < 1e-5

to_ry = (physical_constants["Hartree energy in eV"][0]
         / physical_constants["Rydberg constant times hc in eV"][0])
print(f"Propane 6-31G* (spherical d): basis functions {mol.nao}, virtuals {n_vir}")
print(f"C-C {CC_LENGTH} angstrom, C-H {CH_LENGTH} angstrom")
print(f"Valence orbitals {n_occ}, pairs i<=j {len(pairs)}")
print(f"RHF energy {mf.e_tot:.6f} hartree")
print(f"MP2 canonical {e_canonical:.6f} hartree")
print(f"MP2 localized, full space {e_full:.6f} hartree")
print(f"MP2 correlation {e_full * to_ry:.6f} rydberg")
print(f"CCSD correlation {e_ccsd:.6f} hartree = {e_ccsd * to_ry:.6f} rydberg")
print(f"Smallest eigenvalue of Gram matrix -T {gram_min:.1e}")
print(f"OSV bound, i=j included: largest ratio actual/bound {worst_ratio:.3f}")

# ---------- comparison at equal accuracy ----------
spread = 2 * (e_vir.max() - e_can.min())
print(f"Lambda (largest excitation energy) {spread:.3f} hartree")
D_full = {p: pair_density(T_full[p]) for p in pairs}
cc_bonds = [i for i in range(n_occ) if max(bond_atoms[i]) < 3]
assert len(cc_bonds) == 2
for level, atom_sets in (("standard", bond_atoms),
                         ("extended", extended_atoms)):
    print(f"--- {level} PAO accuracy ---")
    domains_pao = pao_domains(atom_sets)
    target = local_mp2(domains_pao, 25)[0]
    cut_osv = match(osv_domains, target)
    cut_pno = match(pno_domains, target)
    print(f"thresholds |t|: OSV {cut_osv:.2e}, PNO {cut_pno:.2e}")
    mean_size, stored = {}, {}
    for name, domains in (("PAO", domains_pao),
                          ("OSV", osv_domains(cut_osv)),
                          ("PNO", pno_domains(cut_pno))):
        energy = local_mp2(domains, 25)[0]
        clamped = clamp(T_full, domains)
        e_clamped = hylleraas(clamped)
        delta = T_full - clamped
        quadratic = np.vdot(tilde(delta), apply_L(delta))
        assert abs(e_clamped - e_full - quadratic) < 1e-7
        lost = 0.0
        lost_own = lost_best = 0.0
        for (i, j) in pairs:
            V, weight = domains[i, j], 1 if i == j else 2
            D = D_full[i, j]
            lost += weight * (np.trace(D) - np.trace(V.T @ D @ V))
            kept = np.trace(V.T @ pair_density(T0[i, j]) @ V)
            best = np.sum(pno_n[i, j][:V.shape[1]])
            assert kept <= best + 1e-11
            total = np.sum(pno_n[i, j])
            lost_own += weight * (total - kept)
            lost_best += weight * (total - best)
        assert e_full - 1e-8 <= energy <= e_clamped + 1e-8
        assert e_clamped <= e_full + spread * lost + 1e-8
        recovered = energy / e_full
        assert energy <= target + 1e-8
        assert recovered - target / e_full < 0.003
        sizes = np.array([domains[p].shape[1] for p in pairs])
        mean_size[name] = sizes.mean()
        stored[name] = {"PAO": mol.nao,
                        "OSV": sum(s.shape[1] for s in osv_sets(cut_osv)),
                        "PNO": int(sizes.sum())}[name]
        mp2_part = np.vdot(tilde(K), clamped) / e_full
        cc_part = np.vdot(tilde(K), clamp(tau, domains)) / e_ccsd
        assert abs(mp2_part - cc_part) < 0.01 and cc_part > 0.95
        print(f"{name}: recovered {100 * recovered:.3f} %, "
              f"error {1000 * (energy - e_full):.3f} mhartree")
        print(f"  mean pair dimension {sizes.mean():.2f}, "
              f"amplitudes {np.sum(sizes ** 2)}, vectors {stored[name]}")
        print(f"  energy from projected amplitudes: MP2 {100 * mp2_part:.2f} %, "
              f"CCSD {100 * cc_part:.2f} %")
        print(f"  lost weight {lost_own:.2e}, "
              f"PNOs of same dimension {lost_best:.2e}")
        if name == "PNO":
            print(f"  error bound {1000 * spread * lost:.2f} mhartree")
    assert mean_size["PNO"] < mean_size["OSV"]
    assert mean_size["PNO"] < mean_size["PAO"]
    assert stored["OSV"] < stored["PNO"]
    print(f"pair dimension ratios: OSV/PAO "
          f"{mean_size['OSV'] / mean_size['PAO']:.3f}, "
          f"PNO/OSV {mean_size['PNO'] / mean_size['OSV']:.3f}")

    if level == "standard":
        i, j = cc_bonds
        sets = osv_sets(cut_osv)
        A, B = sets[i], sets[j]
        sigma = np.linalg.svd(A.T @ B, compute_uv=False)
        joined = np.hstack([A, B])
        direct = np.linalg.eigvalsh(joined.T @ joined)
        formula = np.sort(np.concatenate(
            [1 + sigma, 1 - sigma, np.ones(abs(A.shape[1] - B.shape[1]))]))
        assert np.allclose(direct, formula, atol=1e-9)
        example = (f"C-C pair: OSVs {A.shape[1]} + {B.shape[1]}, "
                   f"union {span(joined).shape[1]}, "
                   f"PNOs {pno_domains(cut_pno)[i, j].shape[1]}")
        example_sigma = (f"C-C pair: largest sigma {sigma[0]:.4f}, "
                         f"smallest overlap eigenvalue {direct[0]:.2e}")

print("--- the two C-C bond orbitals, standard accuracy ---")
print("leading OSV |t|: "
      + ", ".join(f"{t:.5f}" for t in osv_t[cc_bonds[0]][:5]))
print(example)
print(example_sigma)
print("PASS")
```

Running it gives:

```
Propane 6-31G* (spherical d): basis functions 58, virtuals 45
C-C 1.53 angstrom, C-H 1.09 angstrom
Valence orbitals 10, pairs i<=j 55
RHF energy -118.261236 hartree
MP2 canonical -0.393874 hartree
MP2 localized, full space -0.393874 hartree
MP2 correlation -0.787748 rydberg
CCSD correlation -0.438712 hartree = -0.877425 rydberg
Smallest eigenvalue of Gram matrix -T 6.8e-09
OSV bound, i=j included: largest ratio actual/bound 0.552
Lambda (largest excitation energy) 8.198 hartree
--- standard PAO accuracy ---
thresholds |t|: OSV 3.09e-03, PNO 2.08e-03
PAO: recovered 97.813 %, error 8.614 mhartree
  mean pair dimension 27.02, amplitudes 43522, vectors 58
  energy from projected amplitudes: MP2 98.39 %, CCSD 98.49 %
  lost weight 3.07e-03, PNOs of same dimension 3.56e-05
OSV: recovered 97.859 %, error 8.433 mhartree
  mean pair dimension 17.09, amplitudes 16846, vectors 94
  energy from projected amplitudes: MP2 98.37 %, CCSD 98.66 %
  lost weight 2.09e-03, PNOs of same dimension 6.21e-04
PNO: recovered 97.884 %, error 8.333 mhartree
  mean pair dimension 7.56, amplitudes 3586, vectors 416
  energy from projected amplitudes: MP2 98.25 %, CCSD 98.49 %
  lost weight 2.63e-03, PNOs of same dimension 2.63e-03
  error bound 30.52 mhartree
pair dimension ratios: OSV/PAO 0.633, PNO/OSV 0.443
--- extended PAO accuracy ---
thresholds |t|: OSV 8.76e-04, PNO 3.18e-04
PAO: recovered 99.847 %, error 0.602 mhartree
  mean pair dimension 41.78, amplitudes 97824, vectors 58
  energy from projected amplitudes: MP2 99.88 %, CCSD 99.89 %
  lost weight 1.91e-04, PNOs of same dimension 1.52e-07
OSV: recovered 99.861 %, error 0.547 mhartree
  mean pair dimension 28.73, amplitudes 48044, vectors 162
  energy from projected amplitudes: MP2 99.90 %, CCSD 99.92 %
  lost weight 1.22e-04, PNOs of same dimension 2.56e-05
PNO: recovered 99.853 %, error 0.578 mhartree
  mean pair dimension 18.36, amplitudes 19368, vectors 1010
  energy from projected amplitudes: MP2 99.91 %, CCSD 99.94 %
  lost weight 7.74e-05, PNOs of same dimension 7.74e-05
  error bound 1.70 mhartree
pair dimension ratios: OSV/PAO 0.688, PNO/OSV 0.639
--- the two C-C bond orbitals, standard accuracy ---
leading OSV |t|: 0.05712, 0.02894, 0.02705, 0.02671, 0.01030
C-C pair: OSVs 11 + 11, union 22, PNOs 10
C-C pair: largest sigma 0.9935, smallest overlap eigenvalue 6.54e-03
PASS
```
